\section*{Antiferromagnetic superexchange through a straight metal-oxygen-metal bridge, derived twice}

\section{What goes wrong at lower order}

Two metal ions in an oxide each carry one unpaired spin and share an oxygen ion. If direct exchange is neglected and the energy of this bridge is computed to second order in the metal-oxygen hopping, the singlet and the three triplet states all fall by the same amount. The bridge then has no magnetic preference, and nothing in the calculation can account for magnetic order.

One possible repair is to eliminate the oxygen first. This leaves an effective metal-metal hopping $t^2/D$, which is inserted into the two-site Hubbard result $4(t^2/D)^2/U$. That gives the right sign but loses a whole process, in which both holes meet on the oxygen. For the parameters used below, the lost process supplies about 70\% of the fourth-order coupling. The repaired formula also predicts that the coupling vanishes when $U$ becomes infinite at fixed $D$, whereas in this model it does not. The full fourth-order result is
\begin{equation}
J=\frac{4t^4}{D^2}\left(\frac1U+\frac1D\right).
\label{J}
\end{equation}

\section{Model and conventions}

Each metal has one active orbital, $d_1$ or $d_2$, and the oxygen has one $p$ orbital pointing along the bridge. The vacuum is the state with all three orbitals full, and we count holes. Two holes are present. The Hamiltonian is $H_0+V$, with
\begin{align}
H_0&=D\,n_p+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\\
V&=\sum_{i\sigma}t_i\left(p^\dagger_\sigma d_{i\sigma}+d^\dagger_{i\sigma}p_\sigma\right),
\end{align}
where the operators with a dagger create holes and $D,U>0$. Repulsion on the oxygen and between sites is left out. On a straight bridge the two lobes of $p$ have opposite signs, so $t_1=t$ and $t_2=-t$.

The energies have a direct meaning for electrons. Let $e_d$ and $e_p$ be the electron levels. The reference state has one electron on each metal and two on oxygen, with energy $2e_d+2e_p$. Moving one oxygen electron to a metal gives $3e_d+e_p+U$, so
\begin{equation}
D=e_d+U-e_p .
\end{equation}
This is the charge-transfer energy. Moving both oxygen electrons, one to each metal, costs $2D$; moving an electron from one metal to the other costs $U$. These are the hole energies of $H_0$.

For two different orbitals $a,b$ define the singlet and one triplet component
\begin{align}
s(a,b)&=\tfrac{1}{\sqrt2}\left(a^\dagger_\uparrow b^\dagger_\downarrow-a^\dagger_\downarrow b^\dagger_\uparrow\right)|0\rangle,\\
T(a,b)&=a^\dagger_\uparrow b^\dagger_\uparrow|0\rangle,
\end{align}
and for a doubly occupied orbital $s(a,a)=a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle$. Exchanging $a$ and $b$ leaves $s$ unchanged and reverses $T$. Hence $T(a,a)=0$, which is the Pauli principle.

Hopping replaces one orbital label by another. When the replacement makes both labels equal, the two terms of the singlet add:
\begin{equation}
\tfrac1{\sqrt2}\left(a^\dagger_\uparrow a^\dagger_\downarrow-a^\dagger_\downarrow a^\dagger_\uparrow\right)|0\rangle=\sqrt2\,s(a,a).
\end{equation}
This is the source of the factors $\sqrt2$ in the first derivation. In the second, others come from normalizing sums of states.

The coupling is defined by $J\,\mathbf S_1\cdot\mathbf S_2$, with the bond counted once. Since $\mathbf S_1\cdot\mathbf S_2$ is $-3/4$ in the singlet and $1/4$ in the triplet, $J=E_T-E_S$. A positive $J$ is antiferromagnetic.

\section{First derivation: sum over intermediate states}

\subsection{The fourth-order formula}

The four states with one hole on each metal have $H_0=0$. Total spin is conserved, so $V$ cannot mix the singlet with the triplet, nor the triplet components with each other. Each can be treated as a single unperturbed state $\phi$. Write the full state as $\phi+\chi$, with $\chi$ orthogonal to $\phi$, and let $Q$ project onto the states outside the four. The Schr\"odinger equation gives
\begin{align}
E&=\langle\phi|V|\phi+\chi\rangle,\\
\chi&=R\left[V(\phi+\chi)-E\chi\right],\qquad R=-\frac{Q}{H_0}.
\end{align}
Each hop changes the number of oxygen holes by one. Starting and ending with none requires an even number of hops, so the odd orders of $E$ vanish. Iteration then gives
\begin{align}
\chi_1&=RV\phi,\qquad \chi_2=RV\chi_1,\\
\chi_3&=RV\chi_2-E_2R\chi_1 .
\end{align}
Inserting these into the energy equation yields
\begin{align}
E_2&=\langle VRV\rangle,\\
E_4&=\langle VRVRVRV\rangle-E_2\langle VR^2V\rangle .
\label{E4}
\end{align}
The last term corrects for the part of the state that has left $\phi$.

\subsection{Terms common to both spins}

The first hop gives
\begin{equation}
V s(d_1,d_2)=t_1s(p,d_2)+t_2s(d_1,p),
\end{equation}
and the same expression with $T$ in place of $s$. Both intermediate states cost $D$. Therefore, for either spin,
\begin{align}
E_2&=-\frac{t_1^2+t_2^2}{D},\qquad
\langle VR^2V\rangle=\frac{t_1^2+t_2^2}{D^2},\\
-E_2\langle VR^2V\rangle&=\frac{(t_1^2+t_2^2)^2}{D^3}.
\label{norm}
\end{align}
The first line is the spin-independent lowering described at the start.

\subsection{Where the spins differ}

Consider the second hop in the singlet, keeping only states outside the original four:
\begin{align}
QVs(p,d_2)&=\sqrt2\,t_2\left[s(p,p)+s(d_2,d_2)\right],\\
QVs(d_1,p)&=\sqrt2\,t_1\left[s(p,p)+s(d_1,d_1)\right].
\end{align}
Since $\chi_1=-[t_1s(p,d_2)+t_2s(d_1,p)]/D$,
\begin{equation}
QV\chi_1=-\frac{\sqrt2\,t_1t_2}{D}\left[2s(p,p)+s(d_1,d_1)+s(d_2,d_2)\right].
\end{equation}
The oxygen pair has amplitude 2 because either hole may arrive first, and the two orders add. The first term of \eqref{E4} is the expectation value of $R$ in this vector. The oxygen pair costs $2D$ and each metal pair costs $U$, so
\begin{align}
\langle VRVRVRV\rangle_S
&=-\frac{2t_1^2t_2^2}{D^2}\left(\frac{4}{2D}+\frac{2}{U}\right)\\
&=-\frac{4t_1^2t_2^2}{D^3}-\frac{4t_1^2t_2^2}{D^2U}.
\end{align}

In the triplet, the second hop can only return the system to $T(d_1,d_2)$; every other move would put two equal spins in one orbital. This term is therefore zero. The common term \eqref{norm} cancels in the difference, leaving
\begin{equation}
J=\frac{4t_1^2t_2^2}{D^2}\left(\frac1U+\frac1D\right).
\end{equation}
For $t_1=-t_2=t$ this is \eqref{J}. The relative sign of the hoppings drops out because each occurs squared.

For equal magnitudes, \eqref{norm} is $4t^4/D^3$. The separate energies are
\begin{equation}
E_{4,S}=-\frac{4t^4}{D^2U},\qquad E_{4,T}=+\frac{4t^4}{D^3}.
\end{equation}
In the singlet, the gain from the oxygen pair cancels the common positive term. In the triplet there is no such gain, and the positive term remains. The oxygen contribution to $J$ thus appears as a higher triplet energy, although its cause is a process available to the singlet. As an operator,
\begin{equation}
H_4=\frac{3t^4}{D^3}-\frac{t^4}{D^2U}+J\,\mathbf S_1\cdot\mathbf S_2 ,
\end{equation}
as inserting $-3/4$ and $1/4$ confirms.

\section{Second derivation: solve first, expand afterwards}

\subsection{Exact equations for the two spins}

Now take hoppings of equal magnitude from the start. Reversing the sign of the orbital $d_2$ turns $t_2=-t$ into $t_2=t$ without changing any energy. The Hamiltonian is then unchanged when $d_1$ and $d_2$ are exchanged. Under this exchange the starting state is even in the singlet and odd in the triplet, and it couples only to combinations of the same parity.

For the triplet the only such combination is $[T(p,d_2)+T(d_1,p)]/\sqrt2$, with coupling $\sqrt2\,t$. The energy follows from a two-by-two matrix:
\begin{equation}
E_T(E_T-D)=2t^2,\qquad
E_T=\frac{D-\sqrt{D^2+8t^2}}2 .
\end{equation}

For the singlet define
\begin{align}
A&=\tfrac1{\sqrt2}[s(p,d_2)+s(d_1,p)],\qquad C=s(p,p),\\
B&=\tfrac1{\sqrt2}[s(d_1,d_1)+s(d_2,d_2)].
\end{align}
The starting state couples to $A$ by $\sqrt2\,t$. The coupling of $A$ to $C$ is $(\sqrt2t+\sqrt2t)/\sqrt2=2t$, and that of $A$ to $B$ is $(\sqrt2t+\sqrt2t)/2=\sqrt2\,t$. With amplitudes $c_0,c_A,c_B,c_C$,
\begin{align}
E c_0&=\sqrt2\,t\,c_A,\\
(E-D)c_A&=\sqrt2\,t\,c_0+\sqrt2\,t\,c_B+2t\,c_C,\\
(E-U)c_B&=\sqrt2\,t\,c_A,\qquad (E-2D)c_C=2t\,c_A .
\end{align}
Solving the other three equations for $c_0,c_B,c_C$ and dividing the second by $c_A$ gives
\begin{equation}
E_S=\frac{2t^2}{F},\quad
F=E_S-D-\frac{4t^2}{E_S-2D}-\frac{2t^2}{E_S-U}.
\label{ES}
\end{equation}

The sign of $J$ follows before any expansion. The triplet matrix is the block of the singlet matrix that contains the starting state and $A$. Adding $B$ and $C$ to a variational space cannot raise its lowest energy. It must lower it here, because the triplet solution contains $A$, which couples to $C$. Hence $E_S<E_T$ for every nonzero $t$ in this model, even where the fourth-order value is poor.

\subsection{Expansion}

Put $x=t^2$ and $E_S=e_1x+e_2x^2+e_3x^3+\dots$. For small $x$,
\begin{align}
\frac{4x}{2D-E_S}&=\frac{2x}{D}+\frac{e_1x^2}{D^2}+\dots,\\
\frac{2x}{U-E_S}&=\frac{2x}{U}+\frac{2e_1x^2}{U^2}+\dots .
\end{align}
Thus $F=-D+f_1x+f_2x^2+\dots$, with
\begin{equation}
f_1=e_1+\frac2D+\frac2U,\qquad
f_2=e_2+\frac{e_1}{D^2}+\frac{2e_1}{U^2}.
\end{equation}
Expanding the reciprocal of $F$ gives
\begin{equation}
E_S=-\frac{2x}{D}\left[1+\frac{f_1x}{D}+\left(\frac{f_2}{D}+\frac{f_1^2}{D^2}\right)x^2+\dots\right].
\end{equation}
The first order in $x$ is $e_1=-2/D$. It cancels the oxygen term in $f_1$, leaving $f_1=2/U$: this is the singlet cancellation of the first derivation in another form. The next order is $e_2=-4/(D^2U)$. Then
\begin{align}
f_2&=-\frac4{D^2U}-\frac2{D^3}-\frac4{DU^2},\\
\frac{f_2}{D}+\frac{f_1^2}{D^2}&=-\frac4{D^3U}-\frac2{D^4},\\
e_3&=\frac8{D^4U}+\frac4{D^5}.
\end{align}
Expanding the square root in the triplet energy gives
\begin{equation}
E_T=-\frac{2t^2}{D}+\frac{4t^4}{D^3}-\frac{16t^6}{D^5}+\dots .
\end{equation}
Subtraction reproduces \eqref{J} and supplies its first correction:
\begin{align}
J&=\frac{4t^4}{D^2}\left(\frac1U+\frac1D\right)-t^6\left(\frac{20}{D^5}+\frac8{D^4U}\right)+\dots,\\
\frac{J_6}{J_4}&=-\frac{t^2}{D^2}\,\frac{5U+2D}{U+D}.
\label{ratio}
\end{align}
The last fraction lies between 2 and 5, so $t^2/D^2$ must be well below $1/5$ for \eqref{J} to be accurate at large $U$. Expanding $1/(U-E_S)$ also required $|E_S|\approx2t^2/D\ll U$, which is a separate condition when $U$ is small.

\section{What each derivation assumes}

Both derivations assume one orbital per ion, conserved spin, and no exchange integral between metal and oxygen. The first assumes small hopping from the outset. In return it allows unequal hoppings, needs no mirror symmetry, and identifies the process behind each term. The second uses equal magnitudes to reduce the matrices, but postpones the assumption of small $t$. It therefore gives the sign at any $t$ and the size of the first error. It yields energies only; the spin operator then follows from rotational symmetry within the four lowest states.

Two limits separate the processes. For $U\ll D$, but still $U\gg t^2/D$, the metal pair dominates and $J\to4(t^2/D)^2/U$. This is where elimination of the oxygen followed by the Hubbard formula is justified. For $U\to\infty$ at fixed $D$ the metal pair is forbidden and $J\to4t^4/D^3$. If the electron levels $e_d$ and $e_p$ are held fixed instead, $D$ grows with $U$ and $J$ vanishes.

The second limit depends on the absence of oxygen repulsion. Let $U_{pp}$ be the repulsion of two holes on oxygen and $U_{pd}$ that between neighbouring metal and oxygen holes. One transferred hole now costs $D+U_{pd}$, and the oxygen pair costs $2D+U_{pp}$. The common term still cancels, and the first derivation gives
\begin{equation}
J=\frac{4t^4}{(D+U_{pd})^2}\left(\frac1U+\frac2{2D+U_{pp}}\right).
\label{rep}
\end{equation}
If $U$ and $U_{pp}$ both become infinite, the fourth-order coupling vanishes.

A direct exchange integral $K$ between metal and oxygen changes more than the denominators. It raises the metal-oxygen singlet to $D+K$ and lowers the triplet to $D-K$. The second-order energies then differ:
\begin{equation}
\Delta J\approx-\frac{2t^2}{D-K}+\frac{2t^2}{D+K}\approx-\frac{4Kt^2}{D^2}.
\end{equation}
This term is ferromagnetic and of lower order in $t$, so it defeats the sign argument given above once $K$ exceeds roughly $t^2(1/U+1/D)$. At fixed $K>0$ this always happens for small enough $t$. With $D=3.5$ eV, $U=8$ eV and $K=0.1$ eV the exact coupling turns ferromagnetic below $t\approx0.50$ eV, while at $t=1.3$ eV it takes $K\approx0.57$ eV with the pair transfer described in the next section, and 0.62 eV without it.

\section{Numbers for a copper(II) oxide bridge}

Layered copper(II) oxides have one hole per copper ion and nearly straight Cu--O--Cu bridges. Rough typical parameters are $t=1.3$ eV, $D=3.5$ eV and $U=8$ eV. The effective metal-metal hopping is $t^2/D=1.69/3.5=0.48$ eV. The two contributions are
\begin{align}
\frac{4t^4}{D^2U}&=\frac{4(1.69)^2}{(3.5)^2\times8}=0.117\ \mathrm{eV},\\
\frac{4t^4}{D^3}&=\frac{4(1.69)^2}{(3.5)^3}=0.266\ \mathrm{eV}.
\end{align}
Their sum is $J_4=0.383$ eV, or about 4400 K.

This value is not accurate. Here $t^2/D^2=0.138$, and \eqref{ratio} gives a correction of $-0.138\times47/11.5=-0.56$ relative to $J_4$. Adding it leaves 0.167 eV, which overshoots in the other direction. Higher orders do not cure this: the expansion of the square root in $E_T$ converges only for $8t^2/D^2<1$, and here $8t^2/D^2=1.10$. Diagonalization of the same model gives $E_T=-0.788$ eV and $E_S=-1.023$ eV, and the unrounded energies give $J=0.234$ eV, or about 2700 K. The fourth-order value is 1.63 times this. The singlet has a weight of only 0.74 with one hole on each metal, so the state is far from its unperturbed form.

With $D$ and $U$ held fixed, smaller hopping restores the law:
\begin{center}
\begin{tabular}{cccc}
$t$ (eV) & $J_4$ (meV) & exact $J$ (meV) & ratio\\
0.2 & 0.215 & 0.212 & 1.01\\
0.4 & 3.43 & 3.26 & 1.05\\
0.8 & 54.9 & 44.9 & 1.22\\
1.3 & 383 & 234 & 1.63
\end{tabular}
\end{center}

The omitted interactions are also large. Take rough values $U_{pp}=4$ eV, $U_{pd}=1$ eV and $K=0.1$ eV. Added alone to the exact bridge, either repulsion reduces $J$ from 0.234 to about 0.17 eV. Their equal effect is a coincidence of these inputs: at fourth order, \eqref{rep} gives reduction factors of 0.75 for $U_{pp}$ and 0.60 for $U_{pd}$. The integral $K$ also transfers a pair of holes between metal and oxygen, and the numerical model includes this. Exchange alone then gives 0.192 eV, a change of $-0.042$ eV; the estimate $-4Kt^2/D^2$ is $-0.055$ eV. All three together give 0.098 eV.

A real copper ion in such a layer has four oxygen neighbours. A planar cluster of two metals and seven oxygens, without the extra interactions, has $J=0.117$ eV, half the value for the bare bridge. Oxygen-oxygen hopping $t_{pp}=0.6$ eV raises the cluster value to about 0.30 eV. It lowers the mean energy of the oxygen combination that couples to a metal from $D$ to $D-2t_{pp}=2.3$ eV, which favours transfer. This shift explains less than a third of the rise: setting $D=2.3$ eV without oxygen hopping gives only 0.17 eV. The rest comes from new paths between the metals, in which a hole reaches or leaves the bridging oxygen through a neighbouring oxygen. They raise the effective metal-metal hopping from 0.48 to 1.12 eV. Keeping $t_{pp}$ only on the bonds to the bridging oxygen gives 0.31 eV, and keeping it only on the other bonds gives 0.10 eV. With all these terms the cluster gives 0.165 eV. This value depends on the cluster. A chain of three metals with ten oxygens gives 0.172 eV. A square of four metals with twelve oxygens gives 0.099 eV from the gap between total spin 0 and 1, but 0.173 eV from the gap between spin 1 and 2, so a single $J$ does not describe it and a four-spin term is needed. A diagonal two-spin coupling shifts these three levels equally and cannot help. Adding $J_c[(\mathbf S_1\cdot\mathbf S_2)(\mathbf S_3\cdot\mathbf S_4)+(\mathbf S_1\cdot\mathbf S_4)(\mathbf S_2\cdot\mathbf S_3)-(\mathbf S_1\cdot\mathbf S_3)(\mathbf S_2\cdot\mathbf S_4)]$ and a small diagonal coupling of 0.002 eV fits the five low levels to 0.001 eV. The fit gives $J_c=0.05$ eV and a nearest-neighbour $J=0.16$ eV, close to the value for two metals.

Measured couplings in layered copper(II) oxides with nearly straight bridges are roughly 0.10 to 0.15 eV, typically near 0.13 eV. The fourth-order bridge therefore gives the sign and the broad scale, but is about three times too large. The assumptions that fail are small $t/D$, zero oxygen and intersite repulsion, and isolation of the bridge. The last acts in both directions: the extra oxygens alone halve $J$, but with oxygen hopping and all interactions the cluster value lies above the 0.098 eV of the bridge. The cluster with all terms is closer than the fourth-order value, but this is no test of the cluster, since the bridge with repulsion and exchange agrees about as well. The cluster still omits other $d$ orbitals, spin-orbit coupling, direct metal-metal hopping, lattice motion and the extended solid, and its inputs are rough. With $D=3.6$, $U=10.5$, $U_{pd}=1.2$, $K=0.18$ and $t_{pp}=0.65$ eV, and $t$ and $U_{pp}$ unchanged, the bridge gives 0.058 eV and the cluster 0.134 eV.

For oxidized copper the oxidation state matters. In Cu$_2$O the copper $d$ shell is nominally full, so there are no two metal spins to couple. In CuO there is one hole per copper, but the bridges are bent. A second oxygen $p$ orbital then takes part, and the straight-bridge formula should not be applied unchanged.

Temperature is a smaller concern for the isolated bridge. At 300 K the thermal energy is 0.026 eV, and the exact $J$ of 0.234 eV leaves a triplet population of about $3\times10^{-4}$. The population depends exponentially on $J$: it is about 2\% for 0.13 eV and 6\% for 0.098 eV, which are nearer the measured scale. This describes one pair of spins and does not give the ordering temperature of a solid, which also depends on how the bonds are connected. The numerical output lists the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
Inputs (rough copper(II) oxide regime)
t = 1.30 eV, D = 3.50 eV, U = 8.00 eV
t^2/D^2 = 0.1380, t^2/(D U) = 0.0604
effective metal-metal hopping t^2/D = 0.4829 eV
Fourth order
metal channel 4t^4/(D^2 U) = 0.1166 eV
oxygen channel 4t^4/D^3 = 0.2665 eV
oxygen share of J = 69.6 %
J, fourth order = 0.3830 eV = 4445 K
Beyond fourth order, same model
sixth-order term = -0.2160 eV
sixth/fourth = -0.5638
J through sixth order = 0.1671 eV
exact singlet energy = -1.0226 eV
exact triplet energy = -0.7882 eV
exact J = 0.2344 eV = 2720 K
fourth order / exact = 1.634
singlet weight with one hole on each metal = 0.738
Scan in t at the same D and U (J in meV)
t = 0.1 eV: fourth 0.0134, to sixth 0.0134, exact 0.0134, fourth/exact 1.0033
t = 0.2 eV: fourth 0.2146, to sixth 0.2117, exact 0.2117, fourth/exact 1.0134
t = 0.4 eV: fourth 3.4332, to sixth 3.2500, exact 3.2578, fourth/exact 1.0539
t = 0.8 eV: fourth 54.9318, to sixth 43.2026, exact 44.9332, fourth/exact 1.2225
t = 1.3 eV: fourth 383.0338, to sixth 167.0666, exact 234.3771, fourth/exact 1.6343
Neglected effects: exact J of the enlarged model
rough inputs: Upp = 4.0 eV, Upd = 1.0 eV, K = 0.1 eV, tpp = 0.6 eV
bridge + Upp: J = 0.1725 eV, change from bare bridge -26.4 %
bridge + Upd: J = 0.1725 eV, change from bare bridge -26.4 %
bridge + K: J = 0.1921 eV, change from bare bridge -18.1 %
bridge + Upp + Upd + K: J = 0.0980 eV, change from bare bridge -58.2 %
seven oxygens: J = 0.1169 eV, change from bare bridge -50.1 %
seven oxygens + tpp: J = 0.3025 eV, change from bare bridge +29.0 %
seven oxygens + all: J = 0.1652 eV, change from bare bridge -29.5 %
fourth-order law with Upp and Upd = 0.1731 eV
thermal energy at 300 K = 0.0259 eV
triplet population of the bare bridge at 300 K = 3.46e-04
\end{verbatim}
